# Pair-natural-orbital truncation: the 3/8 law and its finite-basis correction: test program

```python
"""
Result under test: to leading order at small T, dropping natural orbitals with
occupation below T costs a singlet electron pair, in a complete basis and with
the kept amplitudes held fixed, the projective energy
    dE(T) = (8/3) (4 pi)^(-3/4) (T/2)^(3/8) * integral rho0 g^(1/4),
while N(T) = (4 pi)^(3/4)/(6 pi^2) (2/T)^(3/8) * integral g^(3/4) are kept.
rho0(r) = Phi0(r,r), g(r) = Psi(r,r), <Phi0|Psi> = 1, occupation = 2 c^2,
c = natural amplitude. A finite basis changes the effective exponent.
Model: two electrons in a harmonic trap, omega = 1/2 (exact Psi known).
Real system: valence pair of LiH, second-order perturbation theory.
Hartree atomic units throughout.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto, scf, dft

PI = np.pi


def exponent(thresholds, values):
    return np.polyfit(np.log(thresholds), np.log(values), 1)[0]


# ---- exact trap state: relative-motion equation, energy 2 - 3/4 = 5/4 ----
x = sp.symbols("x", positive=True)
u = (1 + x / 2) * sp.exp(-x**2 / 8)
residual = (-sp.diff(u, x, 2) - 2 * sp.diff(u, x) / x
            + x**2 * u / 16 + u / x - sp.Rational(5, 4) * u)
assert sp.simplify(residual) == 0
omega = 0.5
e_interaction = 2.0 - 3 * omega      # total energy minus reference energy

# intermediate normalization from the distribution of r12 in Phi0
weight = quad(lambda s: s**2 * np.exp(-s**2 / 4), 0, 40)[0]
mean_factor = quad(lambda s: (1 + s / 2) * s**2 * np.exp(-s**2 / 4),
                   0, 40)[0] / weight
direct_energy = quad(lambda s: (1 / s + 0.5) * s**2 * np.exp(-s**2 / 4),
                     0, 40)[0] / weight / mean_factor
assert abs(direct_energy - e_interaction) < 1e-8
c_ref = (omega / PI)**1.5
c_psi = c_ref / mean_factor

# ---- natural orbitals channel by channel on a uniform radial grid ----
n_grid, r_max, l_max = 400, 10.0, 34
h = r_max / n_grid
r = h * np.arange(1, n_grid + 1)
r_small = np.minimum.outer(r, r)
r_large = np.maximum.outer(r, r)
ratio = r_small / r_large
envelope = np.outer(r * np.exp(-r**2 / 4), r * np.exp(-r**2 / 4))
rho0 = c_ref * np.exp(-r**2 / 2)
g = c_psi * np.exp(-r**2 / 2)
ells, occs, energies = [], [], []
for l in range(l_max + 1):
    angular = 4 * PI / (2 * l + 1)
    r12_part = r_large * ratio**l * (ratio**2 / (2*l + 3) - 1 / (2*l - 1))
    amp = h * angular * c_psi * envelope * ((l == 0) + 0.5 * r12_part)
    coul = h * angular * c_ref * envelope * ratio**l / r_large
    # the slope of the Coulomb kernel jumps at r1 = r2: trapezoid correction
    coul[np.diag_indices(n_grid)] -= h**2 / 12 * 4 * PI * rho0
    c, v = eigh(amp)
    k_diag = np.einsum("in,in->n", v, coul @ v)
    ells.append(np.full(n_grid, l))
    occs.append(2 * c**2)
    energies.append((2 * l + 1) * c * k_diag)
ells, occs, energies = map(np.concatenate, (ells, occs, energies))


def count_kept(t):
    return np.sum((2 * ells + 1)[occs >= t])


def error_complete(t):
    return np.sum(energies[occs >= t]) - e_interaction


def error_capped(t, cap):
    return -np.sum(energies[(occs < t) & (ells <= cap)])


def radial_integral(f):
    return np.sum(4 * PI * r**2 * f) * h


int_count = radial_integral(g**0.75)
int_energy = radial_integral(rho0 * g**0.25)


def count_law(t):
    return (4*PI)**0.75 / (6*PI**2) * (2 / t)**0.375 * int_count


def energy_law(t):
    return 8 / 3 * (4*PI)**-0.75 * (t / 2)**0.375 * int_energy


def capped_law(t, cap):
    lam = cap + 1.0
    kappa = (4 * PI * g / np.sqrt(t / 2))**0.25
    m = np.minimum(1.0, lam / (kappa * r))
    lost = (np.arcsin(m) - m * np.sqrt(1 - m**2) * (1 - 2 * m**2)) / 8
    shape = kappa**-3 / 3 - (r / lam)**3 * lost
    return radial_integral(8 * rho0 * g * shape)


ts = np.logspace(-11, -8, 61)
assert occs[ells == l_max].max() < ts[0]
n_num = np.array([count_kept(t) for t in ts])
e_num = np.array([error_complete(t) for t in ts])
assert np.all(e_num > 0)
p_count, p_energy = exponent(ts, n_num), exponent(ts, e_num)
p_en_n = exponent(n_num, e_num)
count_ratio = np.mean(n_num / count_law(ts))
energy_ratio = np.mean(e_num / energy_law(ts))
# tolerances cover finite-k corrections and the steps of a discrete spectrum
assert abs(p_count + 3 / 8) < 0.02
assert abs(p_energy - 3 / 8) < 0.02
assert abs(p_en_n + 1) < 0.05
assert abs(count_ratio - 1) < 0.08 and abs(energy_ratio - 1) < 0.08

print("TRAP MODEL, omega = 0.5 hartree")
print(f"exact interaction energy: {direct_energy:.6f} hartree")
print(f"integral g^(3/4): {int_count:.5f} a.u.")
print(f"integral rho0 g^(1/4): {int_energy:.6f} a.u.")
print(f"fit window for T: {ts[0]:.0e} to {ts[-1]:.0e}")
print(f"exponent of N against T: {p_count:.4f}")
print(f"exponent of dE against T: {p_energy:.4f}")
print(f"exponent of dE against N: {p_en_n:.4f}")
print(f"mean N(spectrum)/N(law): {count_ratio:.4f}")
print(f"mean dE(spectrum)/dE(law): {energy_ratio:.4f}")
for t in (1e-8, 1e-9, 1e-10, 1e-11):
    print(f"T={t:.0e}: N={count_kept(t)} (law {count_law(t):.1f}), "
          f"dE={1e6*error_complete(t):.3f} "
          f"(law {1e6*energy_law(t):.3f}) microhartree")

# ---- two-point extrapolation to the complete-basis limit ----
t_low = np.logspace(-11, -9, 41)
growth = np.array([error_complete(10*t) / error_complete(t) for t in t_low])
for p in (3 / 8, 1 / 2):
    left = np.mean(1 - (growth - 1) / (10**p - 1))
    expected = 1 - (10**0.375 - 1) / (10**p - 1)
    assert abs(left - expected) < 0.06
    print(f"extrapolation power {p:.3f}: fraction of error left "
          f"{left:.4f} (law {expected:.4f})")

# ---- basis capped in angular momentum, complete radially ----
print("CAPPED BASIS: exponent of error against the capped limit")
for cap in (6, 12, 24):
    num = np.array([error_capped(t, cap) for t in ts])
    law = np.array([capped_law(t, cap) for t in ts])
    p_num, p_law = exponent(ts, num), exponent(ts, law)
    mean_ratio = np.mean(num / law)
    assert abs(p_num - p_law) < 0.05 and abs(mean_ratio - 1) < 0.1
    print(f"L={cap}: spectrum {p_num:.4f}, law {p_law:.4f}, "
          f"mean error ratio {mean_ratio:.4f}")
t_deep = np.logspace(-13, -10, 121)
p_deep = exponent(t_deep, [error_capped(t, 2) for t in t_deep])
assert abs(p_deep - 5 / 8) < 0.05
print(f"L=2, T from 1e-13 to 1e-10: exponent {p_deep:.4f}")


def local_exponent(log_t, cap):
    d = 0.05
    up, down = np.exp(log_t + d), np.exp(log_t - d)
    return np.log(capped_law(up, cap) / capped_law(down, cap)) / (2 * d)


for cap in (3, 4, 12):
    lam8 = (cap + 1.0)**8
    t_half = np.exp(brentq(lambda q: local_exponent(q, cap) - 0.5,
                           np.log(1e-3 / lam8), np.log(1e4 / lam8)))
    print(f"L={cap}: law has local exponent 1/2 at T={t_half:.2e}")

# ---- LiH valence pair in ordinary finite bases ----
distance = 3.0
t_fit = np.logspace(-6, -4, 81)
pair_energy = {}
spectra = {}
print(f"LiH, distance {distance:.1f} bohr, valence pair, second order")
for basis in ("cc-pvtz", "cc-pvqz"):
    mol = gto.M(atom=f"Li 0 0 0; H 0 0 {distance}", unit="Bohr",
                basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    phi, virt = mf.mo_coeff[:, 1], mf.mo_coeff[:, 2:]
    e_occ, e_virt = mf.mo_energy[1], mf.mo_energy[2:]
    exchange = virt.T @ mf.get_k(mol, np.outer(phi, phi)) @ virt
    t2 = -exchange / (e_virt[:, None] + e_virt[None, :] - 2 * e_occ)
    amp, pno = np.linalg.eigh(t2)
    occ = 2 * amp**2
    contrib = amp * np.einsum("an,an->n", pno, exchange @ pno)
    total = np.sum(exchange * t2)
    assert abs(contrib.sum() - total) < 1e-10

    def relaxed_error(t):
        kept = pno[:, occ >= t]
        e_sub, rot = np.linalg.eigh(kept.T @ (e_virt[:, None] * kept))
        k_sub = rot.T @ kept.T @ exchange @ kept @ rot
        gap = e_sub[:, None] + e_sub[None, :] - 2 * e_occ
        return -np.sum(k_sub**2 / gap) - total

    projected = np.array([-contrib[occ < t].sum() for t in t_fit])
    relaxed = np.array([relaxed_error(t) for t in t_fit])
    assert np.all(relaxed > 0) and np.all(projected >= relaxed - 1e-12)
    p_proj, p_rel = exponent(t_fit, projected), exponent(t_fit, relaxed)
    assert p_proj > 3 / 8 and p_rel > 3 / 8
    pair_energy[basis] = total
    spectra[basis] = (occ, contrib)
    print(f"{basis}: {len(occ)} virtuals, pair energy "
          f"{1e3*total:.4f} millihartree")
    print(f"{basis}: exponent for T 1e-6 to 1e-4: projected {p_proj:.4f}, "
          f"re-solved {p_rel:.4f}")

# complete-basis prediction from the valence orbital of the larger basis
grid = dft.gen_grid.Grids(mol)
grid.level = 3
grid.build()
orbital = np.abs(mol.eval_gto("GTOval_sph", grid.coords) @ phi)
assert abs(np.dot(grid.weights, orbital**2) - 1) < 1e-4
int_lih = np.dot(grid.weights, orbital**2.5)
limit = (64 * pair_energy["cc-pvqz"] - 27 * pair_energy["cc-pvtz"]) / 37
print(f"integral |phi|^(5/2): {int_lih:.5f} a.u.")
print(f"two-point basis limit: {1e3*limit:.4f} millihartree")
for t in (1e-4, 1e-5, 1e-6):
    law = 8 / 3 * (4*PI)**-0.75 * (t / 2)**0.375 * int_lih
    tz, qz = [-e[o < t].sum() for o, e in
              (spectra["cc-pvtz"], spectra["cc-pvqz"])]
    to_limit = qz + pair_energy["cc-pvqz"] - limit
    print(f"T={t:.0e}: projected error TZ {1e3*tz:.4f}, QZ {1e3*qz:.4f}, "
          f"QZ to basis limit {1e3*to_limit:.4f}, "
          f"complete-basis law {1e3*law:.4f} millihartree")

print("every check passed")
```

Output:

```
TRAP MODEL, omega = 0.5 hartree
exact interaction energy: 0.500000 hartree
integral g^(3/4): 1.74056 a.u.
integral rho0 g^(1/4): 0.297376 a.u.
fit window for T: 1e-11 to 1e-08
exponent of N against T: -0.3723
exponent of dE against T: 0.3752
exponent of dE against N: -1.0078
mean N(spectrum)/N(law): 1.0147
mean dE(spectrum)/dE(law): 0.9986
T=1e-08: N=259 (law 254.4), dE=92.841 (law 91.618) microhartree
T=1e-09: N=605 (law 603.3), dE=39.130 (law 38.635) microhartree
T=1e-10: N=1446 (law 1430.6), dE=16.266 (law 16.292) microhartree
T=1e-11: N=3416 (law 3392.6), dE=6.854 (law 6.870) microhartree
extrapolation power 0.375: fraction of error left -0.0006 (law 0.0000)
extrapolation power 0.500: fraction of error left 0.3654 (law 0.3658)
CAPPED BASIS: exponent of error against the capped limit
L=6: spectrum 0.6163, law 0.6190, mean error ratio 0.9977
L=12: spectrum 0.5935, law 0.5930, mean error ratio 0.9971
L=24: spectrum 0.4255, law 0.4254, mean error ratio 0.9987
L=2, T from 1e-13 to 1e-10: exponent 0.6232
L=3: law has local exponent 1/2 at T=5.64e-05
L=4: law has local exponent 1/2 at T=9.46e-06
L=12: law has local exponent 1/2 at T=4.53e-09
LiH, distance 3.0 bohr, valence pair, second order
cc-pvtz: 42 virtuals, pair energy -27.2261 millihartree
cc-pvtz: exponent for T 1e-6 to 1e-4: projected 1.3847, re-solved 1.3847
cc-pvqz: 83 virtuals, pair energy -28.9485 millihartree
cc-pvqz: exponent for T 1e-6 to 1e-4: projected 1.0944, re-solved 1.0944
integral |phi|^(5/2): 0.31807 a.u.
two-point basis limit: -30.2054 millihartree
T=1e-04: projected error TZ 1.3413, QZ 1.7882, QZ to basis limit 3.0451, complete-basis law 3.0989 millihartree
T=1e-05: projected error TZ 0.0439, QZ 0.5950, QZ to basis limit 1.8519, complete-basis law 1.3068 millihartree
T=1e-06: projected error TZ 0.0038, QZ 0.0136, QZ to basis limit 1.2705, complete-basis law 0.5511 millihartree
every check passed
```
